SOLUTION KEY: Thermal turnover of a forward silicon diode and the assumption of a constant thermal resistance

QUESTION

A forward-biased silicon diode heats itself. Its static curve, taken with a steady temperature at each current, has a voltage maximum (thermal turnover) at V = 0.7 V. The heat sink is at T0 = 300 K, and the thermal resistance from junction to sink is Rth = 50 K/W in the limit of vanishing heating.

(a) Derive the temperature coefficient of the voltage at fixed current.
(b) Derive the turnover condition for constant Rth, and the temperature rise for zero series resistance.
(c) State where the constancy of Rth enters.
(d) Derive the first correction when the thermal conductivity of the heat path falls linearly with temperature.
(e) Evaluate the correction for this diode.
(f) Check the result without expanding in the correction.

CONVENTIONS AND DATA

q > 0 is the elementary charge, k the Boltzmann constant, T the junction temperature and θ = T − T0 its rise. The current is

I = I0 exp(qVj/nkT), I0 = C T^g exp(−Eg0/nkT),

with C, g and n constant. The terminal voltage is V = Vj + I Rs, with Rs independent of temperature.

The compiled silicon gap is 1.12 eV at 300 K (Wing 2021). The model assumes a linear gap Eg(T) = Eg0 − bT with assumed b = 0.25 meV/K. The linear term contributes the constant factor exp(b/nk) to I0, so the energy in the exponent is the extrapolated gap

Eg0 = Eg(300 K) + b · 300 K = 1.195 eV.

Further assumed parameters are n = 1 and g = 3. The numerical results below belong to this model diode.

SOLUTION

(a) Temperature coefficient

Take the logarithm of the current law:

ln I = ln C + g ln T + (qVj − Eg0)/(nkT).

Differentiate with respect to T at fixed I:

0 = g/T + (q/nkT) dVj/dT − (qVj − Eg0)/(nkT²).

Since I Rs is constant at fixed I, dV/dT = dVj/dT. Hence

α = (∂V/∂T) at fixed I = (Vj − Eg0/q)/T − ngk/q.

Both terms are negative for qVj < Eg0 and g > 0, so α = −|α|.

(b) Turnover with constant Rth

At fixed temperature the slope of the diode curve is

r = (∂V/∂I) at fixed T = nkT/(qI) + Rs.

Along the static curve both I and T change:

dV = r dI + α dT.

With T = T0 + Rth I V,

dT = Rth (V dI + I dV).

Eliminating dT gives

dV/dI = (r − |α| Rth V)/(1 + |α| Rth I).

The denominator is positive. The slope vanishes when r = |α| Rth V, or after multiplication by I,

Rth I V |α| = nkT/q + I Rs.

Now set Rs = 0, so that Vj = V. The left side is θ|α|, and inserting α gives

θ = H(T), H(T) = nkT²/(Eg0 − qV + ngkT), T = T0 + θ.

Dropping the term ngkT would give nkT²/(Eg0 − qV). At the turnover temperature found in (e), this is larger than H by the factor 1.16, so the term is kept.

For the numerical solution put y = θ/T0 and w = nkT0/(Eg0 − qV). The condition becomes a quadratic equation,

(g − 1) w y² + [1 + (g − 2) w] y − w = 0,

whose positive root for g > 1 gives the rise. Call this rise θ₀ and the corresponding temperature T₁ = T0 + θ₀.

(c) Where the assumption enters

The assumption enters in (b) at the step dT = Rth (V dI + I dV). Differentiating T = T0 + Rth I V in this way requires Rth to stay constant while T changes.

Without that assumption two different quantities must be separated. With P = IV, they are

static thermal resistance: θ/P,
differential thermal resistance: dT/dP.

The slope dV/dI contains the differential one. Repeating the elimination with dT = (dT/dP)(V dI + I dV) gives the turnover condition for Rs = 0:

|α| P dT/dP = nkT/q, or P dT/dP = H(T).

For constant Rth both resistances equal Rth, P dT/dP equals θ, and the result of (b) returns.

(d) First correction

Let the whole heat path have the conductivity

κ(T′) = κ0 [1 − γ(T′ − T0)],

with γ > 0 and γθ < 1. Its sides are insulated, its ends are isothermal at T and T0, and no heat is generated inside it.

Step 1: power conducted to the sink. In the steady state ∇·(κ∇T′) = 0. The Kirchhoff variable

ψ = ∫ κ(T″)/κ0 dT″, taken from T0 to T′,

therefore obeys Laplace's equation, with the value 0 at the sink. The heat flow is proportional to the value of ψ at the junction, and the limit of small θ fixes the factor as 1/Rth. Thus

Rth P = θ − γθ²/2.

Step 2: differential resistance. Differentiation gives

Rth dP/dT = 1 − γθ, so dT/dP = Rth/(1 − γθ).

Step 3: the corrected turnover condition. Multiplying P by dT/dP,

θ (1 − γθ/2)/(1 − γθ) = H(T0 + θ).

To first order in γ the left side is θ + γθ²/2.

Step 4: the shift of the root. Compare the two models at the same turnover voltage V and the same T0. Write θ = θ₀ + δ, where δ is of first order in γ. The right side changes by sδ, where s = dH/dT at T₁ and fixed V. Differentiating H and using H(T₁) = θ₀,

s = 2θ₀/T₁ − g(θ₀/T₁)².

The first-order condition is

θ₀ + δ + γθ₀²/2 = θ₀ + sδ,

and therefore

δ = −γθ₀²/[2(1 − s)].

For s < 1 the shift is negative: turnover occurs at a smaller temperature rise. The reason is that the last increment of power heats the junction more than the average increment did.

Step 5: the turnover current. Since I = P/V at fixed V, the relative change of I is that of θ − γθ²/2:

δI/I = δ/θ₀ − γθ₀/2 = −(γθ₀/2)[1 + 1/(1 − s)].

This equals (2 − s) δ/θ₀. For 0 < s < 1 the current is thus corrected by a larger fraction than the temperature rise.

A wrong route: inserting the static resistance θ/P for Rth in the condition of (b) gives θ = H(T) again. The rise would stay at θ₀, and the current would change by the fraction −γθ₀/2 alone. That route misses the shift δ, because it leaves out the derivative of the thermal resistance.

(e) Size for the diode

Constant thermal resistance first. With w = 0.0522, the quadratic equation gives

θ₀ = 14.8 K, T₁ = 314.8 K.

The coefficient at this point is

α = −1.83 mV/K,

and the turnover current is

I = θ₀/(Rth V) = 0.423 A.

The slope of H is s = 0.0875. It is smaller than 1, which also confirms that the stationary point is a voltage maximum. The sign of dV/dI is that of H − θ. At the stationary point T rises with I, while H − θ falls with T at the rate 1 − s, so dV/dI passes from positive to negative.

Now let the conductivity fall, with an assumed coefficient γ = 0.004 per kelvin. The expansion parameter is

γθ₀/2 = 0.0296.

The first corrections are

δ = −0.481 K, or −3.25 % of the rise,
δI = −26.3 mA, or −6.21 % of the current.

The corrected first-order values are a rise of 14.3 K and a current of 0.397 A. The wrong route in (d) would have changed the current by −2.96 %.

(f) Check without expansion in γ

Solving the unexpanded condition of Step 3 numerically gives

θ = 14.3 K, I = (θ − γθ²/2)/(Rth V) = 0.398 A.

The shift of the rise is then −0.478 K and that of the current −6.00 %. The first-order shift of the rise agrees with the unexpanded one within a twentieth, and that of the current within a tenth.

The static curve itself provides a second check. Inverting the relation of Step 1 on the branch that starts at θ = 0 gives

θ = [1 − √(1 − 2γ Rth I V)]/γ,

and the current law gives

V = Eg0/q + (nkT/q) ln[I/(C T^g)].

Choose C so that the curve passes through the unexpanded turnover point, and solve the two equations together for other currents. Multiplying the turnover current by 1.1 lowers the voltage by 0.119 mV. Dividing it by the same factor lowers the voltage by 0.112 mV. The voltage falls on both sides, as it must at a maximum.

FINAL ANSWER

For constant Rth and Rs = 0 the turnover rise obeys θ₀ = nkT₁²/(Eg0 − qV + ngkT₁). A conductivity that falls linearly with coefficient γ changes it, to first order in γ and at fixed turnover voltage and sink temperature, by

δ = −γθ₀²/[2(1 − s)], s = 2θ₀/T₁ − g(θ₀/T₁)².

For the model diode at 0.7 V this is −0.481 K on a rise of 14.8 K, and the first-order change of the turnover current is −6.21 %.